# Ground-state stacking of Ising-layer hafnia polytypes and its limits, part 2

A stack is a sequence of polar layers, each polarized in its own plane. Layer $i$ has $s_i=+1$ (up, U) or $s_i=-1$ (down, D), and a pattern such as UUD stands for its endless repetition. The problem is to find the stacking that minimizes

$$E=-J_1\sum_i s_is_{i+1}-J_2\sum_i s_is_{i+2}. \tag{1}$$

Energies are per lateral cell, the smallest repeating area within a layer. A positive coupling favours parallel layers. Except where the boundary is named, the couplings satisfy

$$J_2<-\tfrac12|J_1|, \tag{2}$$

which makes UUDD the ground state of an infinite stack, with energy $J_2$ per layer. Listing all stacks on rings of 12 and 16 layers confirmed this for random couplings inside and outside the region.

In UUDD the bonds $t_i=s_is_{i+1}$ alternate in sign. Two equal neighbouring bonds form a fault, which costs $w_+=-J_1-2J_2$ for $(+,+)$ and $w_-=J_1-2J_2$ for $(-,-)$. The cheaper cost is

$$w=\min(w_+,w_-)=2|J_2|-|J_1|. \tag{13}$$

Let $E_X$ be the energy per layer and lateral cell of pattern $X$, and $E_0$ a constant common to all patterns. Computed energies give the couplings, and the model then predicts a fourth energy:

$$J_1=\frac{E_{\rm UD}-E_{\rm U}}2,\qquad J_2=\frac{2E_{\rm UUDD}-E_{\rm U}-E_{\rm UD}}4. \tag{11}$$

$$E_{\rm UUD}=E_0+\frac{J_1+J_2}{3}. \tag{12}$$

On a ring, closure requires the product of all bonds to be 1. For $N=8,12,16,\dots$ layers the gap to the lowest excitation is

$$\Delta_{\rm ring}=4\min\left(|J_2|,\,2|J_2|-|J_1|\right). \tag{15}$$

At the boundary $J_2=-|J_1|/2$, with $J_1\ne0$, rings of 12 and 16 layers have 324 and 2206 ground states.

A stack of $N$ layers with free ends has

$$E_{\min}=(N-2)J_2-|J_1|\qquad(N\text{ even}), \tag{17}$$

$$E_{\min}=(N-2)J_2+\min\left(0,\,2|J_2|-2|J_1|\right)\qquad(N\text{ odd}). \tag{18}$$

For even $N$ and $J_1\ne0$ there are two ground states. For odd $N$ and $|J_1|/2<|J_2|<|J_1|$ there are $N-1$, each with one cheap fault.

### An electric field

A field along the up direction adds $-h\sum_i s_i$ with $h\ge0$. The minimum over all stacks now needs a different argument, because the field energy is not a function of the bonds.

Describe the stack by the successive windows $(s_i,s_{i+1})$. There are four, UU, UD, DU and DD, and moving one layer along the stack is a step from one window to the next. The energy per step depends on three successive layers, that is, on the step. A periodic stack is a closed walk. Whenever the walk returns to a window, the part in between can be cut out as a closed walk of its own. The whole walk thus splits into cycles that visit no window twice, and its energy per layer is a weighted mean of theirs. At least one such cycle is as low as the stack itself. A long non-periodic section splits in the same way, with a remainder of at most three steps that does not affect the energy per layer.

The cycles can be listed. UU and DD can follow themselves, which gives U and D. Any other cycle passes through both UD and DU. It goes from UD to DU directly or through DD, and returns directly or through UU. This gives UD, UDD, UUD and UUDD. The energies per layer are

$$E_{\rm UUDD}=J_2,\qquad E_{\rm UD}=J_1-J_2,$$

$$E_{\rm UUD}=\frac{J_1+J_2-h}{3},\qquad E_{\rm U}=-J_1-J_2-h.$$

UDD and D are the reverses of UUD and U and are not lower for $h\ge0$. UD lies above UUDD by $w_->0$ at every field.

Let $J_1<0$. UUD falls below UUDD when $J_1+J_2-h<3J_2$, that is, when $h$ exceeds

$$h_1=J_1-2J_2=w. \tag{19}$$

U falls below UUD when $-J_1-J_2-h<(J_1+J_2-h)/3$. Multiplying by 3 and collecting terms gives $2h>-4(J_1+J_2)$, so the second threshold is

$$h_2=-2(J_1+J_2)=2(|J_1|+|J_2|). \tag{20}$$

The difference $h_2-h_1=3|J_1|$ is positive. U would cross UUDD at $|J_1|+2|J_2|$, which is above $h_1$, so UUD comes first. The sequence is UUDD, UUD, U, with mean values of $s$ equal to $0$, $1/3$ and $1$.

For $J_1>0$, U crosses UUDD at $2|J_2|-J_1=w$, while UUD would do so only at $2|J_2|+J_1$. At $h=w$ the uniform stack is already below UUD, since $w$ exceeds $2(|J_2|-J_1)$, where those two cross. UUDD then gives way directly to U. For either sign of $J_1$ the first threshold equals the cheap fault cost $w$.

For $J_1<0$ the thresholds were tested on the ring of 12 layers, with the couplings of the example below and ten random pairs. At fields 1% below and above each threshold the mean value of $s$ was $0$ and $1/3$ at the first, and $1/3$ and $1$ at the second.

### Couplings beyond the model

A third-neighbour term $-J_3\sum_i s_is_{i+3}$ does not change the energy of UUDD, in which half of the third neighbours are parallel and half are opposite. It changes the rivals. In UD all third neighbours are opposite, which adds $+J_3$ per layer. In UUD they are all parallel, which adds $-J_3$. UUDD stays at or below both if

$$-w_-\le J_3\le\frac{w_-}{3}. \tag{21}$$

The left side follows from $J_1-J_2+J_3\ge J_2$, and the right side from $(J_1+J_2)/3-J_3\ge J_2$. These conditions are necessary. Whether they suffice must be found by comparing all cycles, now with windows of three layers. There are eight windows, so patterns of period up to 8 cover every case. The result is given below for the example's couplings; (21) is not claimed to be sufficient for others.

A four-layer term $-K\sum_i s_is_{i+1}s_{i+2}s_{i+3}$ equals $-K\sum_i t_it_{i+2}$. In U, UD and UUDD every second bond is equal, so all three shift by $-K$ and their order does not reveal $K$. In UUD the bonds repeat as $+,-,-$, the mean of $t_it_{i+2}$ is $-1/3$, and the energy shifts by $+K/3$. With both extra terms,

$$E_{\rm UUD}-E_{\rm UUDD}=\frac{w_-}{3}-J_3+\frac{4K}{3}. \tag{22}$$

A negative $K$ can therefore make UUD the ground state while the three usual energies still favour UUDD. This is a practical reason for computing the fourth energy in (12). In (21) and (22), $w_-$ contains the $J_1$ of (1). With the extra terms, (11) returns $J_1+J_3$ in its place and leaves $J_2$ unchanged, and $E_{\rm UUD}$ departs from (12) by $4(K-J_3)/3$. This vanishes for $J_3=K$, which is a case of omitted terms cancelling in a single pattern.

### Temperature

Suppose that each layer is rigid, with $M$ lateral cells that reverse together. A fault then costs $M$ times its energy per cell. Free ends do not affect the fault density of a long stack, and without closure the bonds are independent variables. The Boltzmann weights relative to the fault-free stack form the matrix

$$\begin{pmatrix}a&1\\1&b\end{pmatrix},\qquad a=e^{-Mw_+/k_{\rm B}T},\qquad b=e^{-Mw_-/k_{\rm B}T}.$$

For $J_1<0$ the cheap fault is $(-,-)$, with weight $b$. If $2M|J_1|\gg k_{\rm B}T$, then $a\ll b$ and $a$ may be dropped. The larger eigenvalue is $\lambda=b/2+\sqrt{1+b^2/4}$. Each cheap fault brings one factor $b$, so the number of faults per layer is

$$\rho=\frac{\partial\ln\lambda}{\partial\ln b}=\frac{b}{2\sqrt{1+b^2/4}}\approx\frac12e^{-Mw/k_{\rm B}T}. \tag{23}$$

The last form holds for $b\ll1$. The factor $1/2$ arises because in an alternating sequence half of the bonds are negative, and a $(-,-)$ fault can start at those alone. By symmetry the result also holds for $J_1>0$. Since $\rho$ is finite at any $T>0$, an infinite stack of layers of finite area has no perfect order. For $b\ll1$ it is ordered over about $1/\rho$ layers.

### Worked example

The parameters are round numbers: $J_1=-20$ meV and $J_2=-16$ meV per lateral cell, a layer spacing of 0.5 nm, a cell area of 0.25 nm², and a polarization of 50 µC/cm². The threshold is $-|J_1|/2=-10$ meV, so UUDD is the ground state. The stackings have the energies, in meV per layer and cell,

$$E_{\rm UUDD}=-16,\quad E_{\rm UUD}=\frac{-20-16}{3}=-12,\quad E_{\rm UD}=-20+16=-4,\quad E_{\rm U}=36.$$

UUDD lies 12 meV below the alternating stack, but the nearest of these rivals is UUD, 4 meV above it. UUD has one cheap fault in every three layers, and $w=2\times16-20=12$ meV, so the difference is $12/3=4$ meV. Stacks with rarer faults come closer still. The robust measure of stability is therefore the cost of one fault, 12 meV per cell or 7.7 mJ/m². The costly fault takes 52 meV per cell.

A free stack of 12 layers, 6.0 nm wide, has the ground state UDDUUDDUUDDU and the energy $10\times(-16)-20=-180$ meV per cell. With 13 layers, $|J_2|<|J_1|$ puts a fault into the ground state. The energy is $11\times(-16)+32-40=-184$ meV per cell, and there are 12 ground states. One of them is UDDUUDDUUDUUD, in which the tenth layer stands alone.

The volume of one cell of a layer is $0.5\times0.25=0.125$ nm³, and its dipole is the polarization times this volume. In a field of 1 MV/cm the dipole energy is

$$h=\frac{(0.5\ \mathrm{C/m^2})(1.25\times10^{-28}\ \mathrm{m^3})(10^8\ \mathrm{V/m})}{1.602\times10^{-22}\ \mathrm{J/meV}}=39.0\ \mathrm{meV}.$$

The thresholds are $h_1=12$ meV and $h_2=2\times36=72$ meV. In an infinite stack, UUD replaces UUDD at $12/39.0=0.31$ MV/cm and brings a third of the full polarization, 16.7 µC/cm². The uniform stack follows at $72/39.0=1.85$ MV/cm, which is 0.46 of a rough breakdown field of 4 MV/cm. In a finite grain with free ends, further steps can appear between these two fields.

For these couplings the comparison of all patterns up to period 8 leaves UUDD lowest for $J_3$ between $-12$ and $4$ meV. These are the limits (21), set by UD and UUD. A positive third-neighbour coupling one fifth as large as $|J_1|$ is thus enough to bring the result to its limit.

At 85 °C, $k_{\rm B}T=30.9$ meV. For $M=20$, (23) gives $2.1\times10^{-4}$ faults per layer. The transfer matrix built from the layer variables, with both fault types kept, gives the same density to better than one part in a thousand. A layer of 10 nm by 10 nm has $100/0.25=400$ cells, a fault in it costs $400\times12$ meV $=4.8$ eV, and the density falls to about $10^{-68}$ per layer. That figure expresses the assumption of rigid layers and is no forecast of defect densities. For a single cell $w/k_{\rm B}T=0.39$, so the order relies on the stiffness within the layers, which the model takes for granted.

### The model beside real hafnia films

In the polar orthorhombic phase of hafnia, polar oxygen layers alternate with nearly non-polar spacers, and the polarization lies in the layer planes. One model layer stands for a polar layer with its spacer. In a capacitor grain whose polarization points across the film, the stack runs along the film. The spacing, cell area and polarization used here are of the real order of magnitude. The couplings are not computed for hafnia: $J_2$ was chosen to satisfy the condition, and the example does not show that UUDD is a low-energy phase of the material. One assumption that real films break is that only stackings compete. The monoclinic phase, which is stable in bulk at room temperature, lies lower by some tens of meV per HfO₂ unit. With a rough 30 meV, which is on the low side of density-functional values, and four units per cell of a layer this is 120 meV, ten times the 12 meV (3 meV per HfO₂) by which UUDD lies below UD. The theorem thus orders the stackings among themselves and says nothing about whether any of them forms. Vibrations matter too: a free-energy difference of 12 meV per cell in favour of UD, which is 0.39 $k_{\rm B}T$ at 85 °C, would cancel that margin.

The two fields are equilibrium thresholds at fixed couplings. Switching in a device also has to overcome barriers, so neither threshold is a coercive field. If the polar axis is tilted by an angle $\theta$ from the field, $h$ is reduced by $\cos\theta$ and both thresholds grow by $1/\cos\theta$; at 60° they double. Imperfect screening by the electrodes adds energy to stacks with a net polarization and, in its average part, none to UUDD. The average part therefore leaves the zero-field ground state in place, but it raises both field thresholds. The surface charge of UUDD still alternates along the film, however, and its stray field costs an energy that is larger for longer stacking periods. This part favours UD over UUDD, has most weight in thin films, and is not contained in the model. It need not be small. A rough continuum estimate with a permittivity of 30 and an effective screening gap of 0.01 to 0.05 nm at each electrode gives 3 to 8 meV per cell for a 10 nm film and 7 to 15 meV for a 5 nm film, comparable with the 12 meV margin. In the 10 nm film the average part adds about 20 to 85 meV per cell to the uniform stack. For a memory capacitor whose couplings did satisfy the condition, the fully polarized state would be at best metastable at zero field, and its retention would depend on the barriers for reversing layers, which the layer energies alone do not determine.

The numerical output that follows lists the values used here.

## Table of computed values

```
random couplings tested: 53 inside, 107 outside the region
J1 = -20.0 meV per lateral cell
J2 = -16.0 meV per lateral cell
threshold -|J1|/2 = -10.0 meV per lateral cell
layer spacing = 0.50 nm
lateral cell area = 0.25 nm2
energy of UUDD stacking = -16.00 meV per layer and cell
energy of UD stacking = -4.00 meV per layer and cell
energy of UUD stacking = -12.00 meV per layer and cell
energy of U stacking = 36.00 meV per layer and cell
UUDD below UD by 12.00 meV per layer and cell
UUDD below nearest listed rival by 4.00 meV per layer and cell
cheap fault cost w = 12.00 meV per cell
cheap fault cost w = 7.69 mJ/m2
costly fault = 52.00 meV per cell
ring gap, N=12 or 16 = 48.00 meV per cell
ground states at the boundary, ring of 12 layers = 324
ground states at the boundary, ring of 16 layers = 2206
free stack, 12 layers, width 6.0 nm: UDDUUDDUUDDU
  number of ground states = 2
  energy = -180.0 meV per cell
free stack, 13 layers, width 6.5 nm: UDDUUDDUUDUUD
  number of ground states = 12
  energy = -184.0 meV per cell
polarization, rough input = 50 uC/cm2
field energy at 1 MV/cm = 39.01 meV per layer and cell
h for UUDD to UUD = 12.0 meV
field for UUDD to UUD = 0.308 MV/cm
polarization of UUD = 16.7 uC/cm2
h for UUD to uniform = 72.0 meV
field for UUD to uniform = 1.85 MV/cm
breakdown field, rough input = 4 MV/cm
uniform threshold / breakdown = 0.46
J3 range keeping UUDD lowest = -12.00 to 4.00 meV
temperature = 358.15 K
kT = 30.86 meV
w/kT for one cell = 0.389
fault density, M=20, transfer matrix = 2.0978e-04 per layer
fault density, M=20, dilute formula = 2.0978e-04 per layer
cells in a 10 nm x 10 nm layer = 400
fault cost in that layer = 4.80 eV
log10 of its fault density per layer = -67.8
UUDD margin over UD = 3.00 meV per HfO2 unit
monoclinic advantage, rough input = 30 meV per HfO2
monoclinic advantage / margin = 10.0
```
